# Electron shear viscosity from the quadrupole moment of the Boltzmann equation: verification in Python

```python
"""
Result under test: the kinematic shear viscosity of a degenerate isotropic
electron gas in d dimensions is nu = vF^2 tau2 / (d + 2),
that is vF^2 tau2/5 for d = 3 and vF^2 tau2/4 for d = 2.

Symbols: vF, pF Fermi velocity and momentum; tau_l relaxation time of the l-th
angular harmonic; k wave number of a transverse flow; omega its frequency;
D = sqrt(nu tau1) viscous length.  Tests use units vF = pF = 1.
Scattering kernel: w ~ 1/(q^2 + qs^2)^2, q^2 = 2 kF^2 (1 - cos(angle)),
screening = qs^2/kF^2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_legendre, expit


def directions(dim):
    """Unit vectors and weights (sum 1); column 0 is the gradient axis."""
    if dim == 2:
        angle = 2 * np.pi * (np.arange(120) + 0.5) / 120
        return np.column_stack([np.cos(angle), np.sin(angle)]), np.full(120, 1 / 120)
    nodes, weights = np.polynomial.legendre.leggauss(20)
    phi = 2 * np.pi * (np.arange(40) + 0.5) / 40
    x, p = np.meshgrid(nodes, phi, indexing="ij")
    s = np.sqrt(1 - x**2)
    vectors = np.column_stack([x.ravel(), (s * np.cos(p)).ravel(),
                               (s * np.sin(p)).ravel()])
    return vectors, np.repeat(weights / 2, 40) / 40


def kernel(cosine, screening):
    return 1 / (2 * (1 - cosine) + screening) ** 2


def harmonic_rates(dim, screening, lmax):
    """Rates 1/tau_l for l = 0..lmax, and the total scattering rate."""
    if dim == 3:
        x, weight = np.polynomial.legendre.leggauss(200)
        weight = weight / 2
        harmonics = [eval_legendre(l, x) for l in range(lmax + 1)]
    else:
        angle = 2 * np.pi * np.arange(400) / 400
        x, weight = np.cos(angle), np.full(400, 1 / 400)
        harmonics = [np.cos(l * angle) for l in range(lmax + 1)]
    w = kernel(x, screening)
    return np.array([np.sum(weight * w * (1 - h)) for h in harmonics]), np.sum(weight * w)


def coupling_squared(dim, l):
    """Squared streaming coupling between transverse harmonics l and l+1."""
    return 0.25 if dim == 2 else l * (l + 2) / ((2 * l + 1) * (2 * l + 3))


def nonlocal_viscosity(dim, rates, vf, k):
    """Static viscosity at wave number k with all harmonics kept."""
    tail = 0.0
    for l in range(len(rates) - 1, 1, -1):
        tail = coupling_squared(dim, l - 1) * (vf * k) ** 2 / (rates[l] + tail)
    return tail / k**2


def decay_length(dim, rates, vf):
    """Longest static decay length of transverse flow, all harmonics kept."""
    r = np.asarray(rates[1:])
    c = np.sqrt([coupling_squared(dim, l) for l in range(1, len(r))])
    return eigvalsh_tridiagonal(np.zeros(len(r)), vf * c / np.sqrt(r[:-1] * r[1:])).max()


# ---------- Boltzmann equation on discrete directions, no harmonics ----------
rng = np.random.default_rng(4)
for dim in (2, 3):
    n, weight = directions(dim)
    rates, _ = harmonic_rates(dim, 1.0, 60)
    tau1, tau2, tau3 = 1 / rates[1:4]
    scatter_in = kernel(n @ n.T, 1.0) * weight
    collision = np.diag(scatter_in.sum(axis=1)) - scatter_in
    # A unit rate on the isotropic part removes the null vector; the
    # transverse and quadrupole parts do not contain it.
    collision = collision + weight[None, :]

    def inverse_drift(k, omega=0.0):
        matrix = collision + np.diag(1j * k * n[:, 0] - 1j * omega)
        chi = np.linalg.solve(matrix, n[:, 1].astype(complex))
        return 1 / (dim * np.sum(weight * n[:, 1] * chi))

    nu = tau2 / (dim + 2)
    base = inverse_drift(0.0)
    assert abs(base / rates[1] - 1) < 1e-7
    k = 0.05 / tau2
    nu_direct = ((inverse_drift(k) - base) / k**2).real
    assert abs(nu_direct / nu - 1) < 2e-3          # remainder is of order (k l)^2
    assert abs(nu_direct / (tau1 / (dim + 2)) - 1) > 0.1   # tau1 would be wrong
    slope = (nu / nu_direct - 1) / (k**2 * tau2 * tau3)
    slope_formula = {2: 1 / 4, 3: 8 / 35}[dim]
    assert abs(slope / slope_formula - 1) < 5e-3
    omega = 0.7 / tau2
    nu_omega = (inverse_drift(k, omega) + 1j * omega - base) / k**2
    assert abs(nu_omega * (1 - 1j * omega * tau2) / nu - 1) < 2e-3
    k_large = 1 / tau2
    direct_large = ((inverse_drift(k_large) - base) / k_large**2).real
    assert abs(direct_large / nonlocal_viscosity(dim, rates, 1.0, k_large) - 1) < 1e-5

    # Full stress tensor for an arbitrary velocity gradient, unit n pF vF
    gradient = rng.normal(size=(dim, dim))
    trace = np.trace(gradient)
    source = -(np.einsum("ai,ij,aj->a", n, gradient, n) - trace / dim)
    chi2 = np.linalg.solve(collision, source)
    stress = dim * np.einsum("a,ai,aj,a->ij", weight, n, n, chi2)
    expected = -nu * (gradient + gradient.T - 2 * trace / dim * np.eye(dim))
    assert np.allclose(stress, expected, rtol=1e-6, atol=1e-7 * abs(expected).max())

    # Density, inertia and viscosity from momentum integrals, E = p^power
    p = np.linspace(1e-6, 1.5, 30001)
    temperature = 0.005
    angular = np.sum(weight * n[:, 0] ** 2 * n[:, 1] ** 2)
    for power in (1, 2):
        y = (p**power - 1) / temperature
        minus_df = expit(y) * expit(-y) / temperature
        velocity = power * p ** (power - 1)
        density = np.sum(p ** (dim - 1) * expit(-y))
        inertia = np.sum(p ** (dim + 1) * minus_df) * np.sum(weight * n[:, 1] ** 2)
        eta_over_tau = np.sum(p ** (dim + 1) * velocity**2 * minus_df) * angular
        assert abs(inertia * power / density - 1) < 5e-3   # thermal terms ~ T^2
        assert abs(eta_over_tau / (density * power / (dim + 2)) - 1) < 5e-3
        assert abs(eta_over_tau / inertia / (power**2 / (dim + 2)) - 1) < 5e-3

    # Leading correction to the viscous decay length for slow momentum loss
    trial = np.array([0, 0.01, 1.0, 0.5] + [1.0] * 80)
    excess = decay_length(dim, trial, 1.0) ** 2 / (100 / (dim + 2)) - 1
    factor = {2: 1.0, 3: 8 / 7}[dim]
    assert abs(excess / (factor * 2 / 100) - 1) < 0.05     # next order is ~ tau/tau1

    print(f"Test {dim}D: tau1/tau2 of test kernel = {tau1 / tau2:.4f}")
    print(f"Test {dim}D: nu/(vF^2 tau2), direct solution = {nu_direct / tau2:.5f}")
    print(f"Test {dim}D: nu/(vF^2 tau2), formula = {nu / tau2:.5f}")
    print(f"Test {dim}D: k^2 coefficient, direct = {slope:.5f}, formula = {slope_formula:.5f}")


def thermal_ratio(dos_power, weight_power, observable_power, t):
    """Viscosity at temperature t = kT/EF over its T = 0 value, fixed density."""
    def average(power, mu):
        x = np.linspace(max(-mu / t, -40.0), 40.0, 8001)
        energy = np.maximum(mu + t * x, 0.0)
        return np.sum(energy**power * expit(x) * expit(-x)) * (x[1] - x[0])
    mu = brentq(lambda m: average(dos_power + 1, m) - 1, 0.5, 1.2)
    return average(weight_power + observable_power, mu) / average(weight_power, mu), mu


def warped_viscosities(a):
    """nu/(tau vF^2) for shear on cube axes and turned by 45 degrees.
    E = p^2/2 [1 + a (nx^4 + ny^4 + nz^4 - 3/5)], EF = 1/2."""
    n, weight = directions(3)
    s4 = np.sum(n**4, axis=1)
    radius = 1 / np.sqrt(1 + a * (s4 - 0.6))
    p = radius[:, None] * n
    v = radius[:, None] * (n * (1 - 0.6 * a) + a * (2 * n**3 - n * s4[:, None]))
    w = weight * radius**3
    inertia = np.sum(w * p[:, 0] ** 2)
    axis = np.sum(w * (p[:, 0] * v[:, 1]) ** 2) / inertia
    turned = np.sum(w * ((p[:, 0] + p[:, 1]) * (v[:, 1] - v[:, 0]) / 2) ** 2) / inertia
    return axis, turned, radius


assert np.allclose(warped_viscosities(0.0)[:2], 0.2, rtol=1e-10)

hbar, e, me, kB = const.hbar, const.e, const.m_e, const.k
T = 300.0

# ---------- Three dimensions: line in the rough regime of copper ----------
EF, tau1, width = 7.0 * e, 25e-15, 20e-9
vf = np.sqrt(2 * EF / me)
kf = me * vf / hbar
density = kf**3 / (3 * np.pi**2)
screening = e**2 * 1.5 * density / EF / const.epsilon_0 / kf**2
shape, total = harmonic_rates(3, screening, 200)
scale = 1 / (tau1 * shape[1])
rates, tau_total = shape * scale, 1 / (total * scale)
tau2, tau3 = 1 / rates[2], 1 / rates[3]
nu = vf**2 * tau2 / 5
ratio = lambda w: nonlocal_viscosity(3, rates, vf, np.pi / w) / nu
width90 = brentq(lambda w: ratio(w) - 0.9, 5e-9, 5e-6)
axis, turned, _ = warped_viscosities(0.3)
r100, r111 = 1 / np.sqrt(1 + 0.3 * 0.4), 1 / np.sqrt(1 + 0.3 * (1 / 3 - 0.6))
debye = 340.0 / T
inelastic = debye**2 / ((np.exp(debye) - 1) * (1 - np.exp(-debye)))
print(f"Cu-like inputs: EF = {EF / e:.1f} eV, tau1 = {tau1 * 1e15:.0f} fs, T = {T:.0f} K")
print(f"Cu-like: line width = {width * 1e9:.0f} nm")
print(f"Cu-like: vF = {vf:.4e} m/s, kF = {kf * 1e-9:.3f} 1/nm")
print(f"Cu-like: density = {density * 1e-6:.3e} cm^-3")
print(f"Cu-like: screening qs^2/kF^2 = {screening:.4f}")
print(f"Cu-like: tau2 = {tau2 * 1e15:.2f} fs, tau3 = {tau3 * 1e15:.2f} fs")
print(f"Cu-like: total scattering time = {tau_total * 1e15:.2f} fs")
print(f"Cu-like: nu = vF^2 tau2/5 = {nu * 1e4:.2f} cm^2/s = {nu:.5f} m^2/s")
print(f"Cu-like: value if tau1 were used = {vf**2 * tau1 / 5 * 1e4:.2f} cm^2/s")
print(f"Cu-like: dynamic viscosity n m nu = {density * me * nu * 1e3:.3f} mPa s")
print(f"Cu-like: mean free path vF tau1 = {vf * tau1 * 1e9:.2f} nm")
print(f"Cu-like: viscous length sqrt(nu tau1) = {np.sqrt(nu * tau1) * 1e9:.2f} nm")
print(f"Cu-like: correction 8 tau3/(7 tau1) = {8 * tau3 / (7 * tau1):.3f}")
print(f"Cu-like: longest kinetic decay length = {decay_length(3, rates, vf) * 1e9:.2f} nm")
print(f"Cu-like: continuum edge vF tau_total = {vf * tau_total * 1e9:.2f} nm")
print(f"Cu-like: nu(k)/nu at k = pi/width = {ratio(width):.3f}")
print(f"Cu-like: width where nu(k)/nu = 0.9 is {width90 * 1e9:.0f} nm")
print(f"Cu-like warped surface: radius 111 over 100 = {r111 / r100:.3f}")
print(f"Cu-like warped surface: nu/nu_sphere on cube axes = {5 * axis:.3f}")
print(f"Cu-like warped surface: nu/nu_sphere turned 45 deg = {5 * turned:.3f}")
print(f"Cu-like: phonon inelasticity factor at 340 K Debye edge = {inelastic:.3f}")
cu_thermal, _ = thermal_ratio(0.5, 1.5, 1.0, kB * T / EF)
print(f"Cu-like: thermal smearing changes nu by {cu_thermal - 1:.2e} (fraction)")
print(f"Cu-like: e-e time scale hbar EF/(kT)^2 = {hbar * EF / (kB * T)**2 * 1e15:.0f} fs")

# ---------- Two dimensions: ribbon in the rough regime of doped graphene ----------
sheet, vf, width = 2e16, 1e6, 2e-6
tau1, tau2, tau3 = 1e-12, 0.2e-12, 0.3e-12
kf = np.sqrt(np.pi * sheet)                      # spin and valley: four states
EF = hbar * vf * kf
nu = vf**2 * tau2 / 4
rates = np.array([0, 1 / tau1, 1 / tau2] + [1 / tau3] * 200)
slow_odd = np.array([0.0] + [1 / tau1 if l % 2 else 1 / tau2 for l in range(1, 203)])
k = np.pi / width
t = kB * T / EF
thermal, mu = thermal_ratio(1.0, 3.0, 1.0, t)
grid = np.linspace(0, mu + 40 * t, 40001)
holes = np.sum(grid * expit(-(grid + mu) / t)) / np.sum(grid * expit(-(grid - mu) / t))
print(f"Graphene-like inputs: density = {sheet * 1e-4:.1e} cm^-2, vF = {vf:.1e} m/s")
print(f"Graphene-like inputs: tau1, tau2, tau3 = {tau1*1e12:.1f}, {tau2*1e12:.1f}, {tau3*1e12:.1f} ps")
print(f"Graphene-like: ribbon width = {width * 1e9:.0f} nm, T = {T:.0f} K")
print(f"Graphene-like: EF = {EF / e:.4f} eV, kT/EF = {t:.4f}")
print(f"Graphene-like: mobility = {e * vf**2 * tau1 / EF * 1e4:.3e} cm^2/Vs")
print(f"Graphene-like: e-e time scale hbar EF/(kT)^2 = {hbar * EF / (kB*T)**2 * 1e12:.3f} ps")
print(f"Graphene-like: nu = vF^2 tau2/4 = {nu * 1e4:.1f} cm^2/s = {nu:.4f} m^2/s")
print(f"Graphene-like: viscous length sqrt(nu tau1) = {np.sqrt(nu * tau1) * 1e9:.1f} nm")
print(f"Graphene-like: correction tau3/tau1 = {tau3 / tau1:.3f}")
print(f"Graphene-like: longest kinetic decay length = {decay_length(2, rates, vf) * 1e9:.1f} nm")
print(f"Graphene-like: nu(k)/nu at k = pi/width = {nonlocal_viscosity(2, rates, vf, k) / nu:.4f}")
print(f"Graphene-like: same, odd l>=3 at tau1, even at tau2 = "
      f"{nonlocal_viscosity(2, slow_odd, vf, k) / nu:.4f}")
print(f"Graphene-like: thermal factor on nu if tau2 ~ E = {thermal:.4f}")
print(f"Graphene-like: hole/electron density ratio = {holes:.2e}")

print("ALL CHECKS PASSED")
```

It prints:

```
Test 2D: tau1/tau2 of test kernel = 1.9098
Test 2D: nu/(vF^2 tau2), direct solution = 0.24988
Test 2D: nu/(vF^2 tau2), formula = 0.25000
Test 2D: k^2 coefficient, direct = 0.24992, formula = 0.25000
Test 3D: tau1/tau2 of test kernel = 1.5350
Test 3D: nu/(vF^2 tau2), direct solution = 0.19990
Test 3D: nu/(vF^2 tau2), formula = 0.20000
Test 3D: k^2 coefficient, direct = 0.22848, formula = 0.22857
Cu-like inputs: EF = 7.0 eV, tau1 = 25 fs, T = 300 K
Cu-like: line width = 20 nm
Cu-like: vF = 1.5692e+06 m/s, kF = 13.555 1/nm
Cu-like: density = 8.411e+22 cm^-3
Cu-like: screening qs^2/kF^2 = 1.7751
Cu-like: tau2 = 17.90 fs, tau3 = 16.29 fs
Cu-like: total scattering time = 15.60 fs
Cu-like: nu = vF^2 tau2/5 = 88.16 cm^2/s = 0.00882 m^2/s
Cu-like: value if tau1 were used = 123.12 cm^2/s
Cu-like: dynamic viscosity n m nu = 0.675 mPa s
Cu-like: mean free path vF tau1 = 39.23 nm
Cu-like: viscous length sqrt(nu tau1) = 14.85 nm
Cu-like: correction 8 tau3/(7 tau1) = 0.744
Cu-like: longest kinetic decay length = 24.48 nm
Cu-like: continuum edge vF tau_total = 24.48 nm
Cu-like: nu(k)/nu at k = pi/width = 0.382
Cu-like: width where nu(k)/nu = 0.9 is 115 nm
Cu-like warped surface: radius 111 over 100 = 1.103
Cu-like warped surface: nu/nu_sphere on cube axes = 0.941
Cu-like warped surface: nu/nu_sphere turned 45 deg = 1.138
Cu-like: phonon inelasticity factor at 340 K Debye edge = 0.900
Cu-like: thermal smearing changes nu by 5.61e-05 (fraction)
Cu-like: e-e time scale hbar EF/(kT)^2 = 6894 fs
Graphene-like inputs: density = 2.0e+12 cm^-2, vF = 1.0e+06 m/s
Graphene-like inputs: tau1, tau2, tau3 = 1.0, 0.2, 0.3 ps
Graphene-like: ribbon width = 2000 nm, T = 300 K
Graphene-like: EF = 0.1650 eV, kT/EF = 0.1567
Graphene-like: mobility = 6.061e+04 cm^2/Vs
Graphene-like: e-e time scale hbar EF/(kT)^2 = 0.162 ps
Graphene-like: nu = vF^2 tau2/4 = 500.0 cm^2/s = 0.0500 m^2/s
Graphene-like: viscous length sqrt(nu tau1) = 223.6 nm
Graphene-like: correction tau3/tau1 = 0.300
Graphene-like: longest kinetic decay length = 300.0 nm
Graphene-like: nu(k)/nu at k = pi/width = 0.9660
Graphene-like: same, odd l>=3 at tau1, even at tau2 = 0.9001
Graphene-like: thermal factor on nu if tau2 ~ E = 1.1833
Graphene-like: hole/electron density ratio = 1.08e-04
ALL CHECKS PASSED
```
